# Why Fluorescence near a Gold Sphere Peaks at a Finite Distance

**Question.** In red light, a small gold sphere concentrates the field at the two ends of its diameter along the polarization, so a nearby fluorescent molecule facing one of these ends is excited more strongly the closer it comes. Why, then, is its fluorescence not brightest at contact, and where is it brightest for a sphere 80 nm across?

## The mechanism

Far below saturation, the detected signal is the excitation rate times the quantum yield. The sphere changes both factors, but close to its surface different multipoles of its response control them.

A plane wave varies little across a sphere much smaller than the wavelength, and so drives mainly its dipole mode. The resulting field at the molecule is finite even at contact. The molecule is itself a small source. At distance $d$ from the surface, its near field has structure of size $d$. It draws together a patch of surface charge of about that size, surrounded by charge of the opposite sign. When $d$ is small, so compact a pattern contains multipoles of high order, each with charge of alternating sign around the sphere. The far fields of these alternating charges largely cancel, while their currents still heat the metal. As $d$ shrinks, more of these multipoles take energy from the molecule. The excitation stays finite at contact, the loss does not.

## The model and the signal

The sphere has radius $a$ and local permittivity $\varepsilon$, with $\operatorname{Im}\varepsilon>0$ for the time factor $e^{-i\omega t}$; outside is vacuum. The molecule sits at $r_0=a+d$ with a radial transition dipole. The exciting plane wave travels perpendicular to this radius and is polarized along it. Light is collected from all directions, and one wavelength $\lambda$ serves for excitation and emission. Let $k=2\pi/\lambda$, $x=ka$, $\rho=kr_0$.

Rates are in units of the free radiative rate. If $q_0$ is the yield of the free molecule, its internal loss rate $L$ obeys $q_0=1/(1+L)$, so $L=(1-q_0)/q_0$. Near the sphere, with radiative rate $\Gamma_r$ and metal absorption rate $\Gamma_a$,

$$S=K\,\frac{q}{q_0},\qquad q=\frac{\Gamma_r}{\Gamma_r+\Gamma_a+L},$$

where $S$ is the signal relative to the free molecule and $K=|E_r/E_0|^2$ is the excitation enhancement.

## The response of one multipole

In a source-free uniform region with wavenumber $\kappa$, $\nabla\cdot\mathbf E=0$ gives $\nabla^2(\mathbf r\cdot\mathbf E)=\mathbf r\cdot\nabla^2\mathbf E=-\kappa^2\,\mathbf r\cdot\mathbf E$. Hence $rE_r$ is a sum of spherical waves. For order $n$, with $z_n$ a spherical Bessel or Hankel function and axial symmetry,

$$E_r=n(n+1)\frac{z_n(\kappa r)}{\kappa r}P_n(\cos\theta),\qquad E_\theta=\frac{1}{\kappa r}\frac{d(rz_n)}{dr}\frac{dP_n}{d\theta}.$$

The second expression follows from $\nabla\cdot\mathbf E=0$. The curl then gives $H_\phi\propto\kappa z_n\,dP_n/d\theta$.

Outside, the radial function is $j_n(kr)-a_nh_n(kr)$, with $h_n$ outgoing; inside, it is $t_nj_n(mkr)$, with $m=\sqrt\varepsilon$. Write $\psi_n(z)=zj_n(z)$ and $\xi_n(z)=zh_n(z)$. Continuity of $E_\theta$ and $H_\phi$ at $r=a$ reads

$$m[\psi_n'(x)-a_n\xi_n'(x)]=t_n\psi_n'(mx),\qquad \psi_n(x)-a_n\xi_n(x)=t_n\psi_n(mx).$$

Eliminating $t_n$ gives

$$a_n=\frac{m\psi_n'(x)\psi_n(mx)-\psi_n(x)\psi_n'(mx)}{m\xi_n'(x)\psi_n(mx)-\xi_n(x)\psi_n'(mx)}.$$

To see what such a mode does with energy, write $j_n-a_nh_n=\tfrac12[h_n^*+(1-2a_n)h_n]$, an incoming plus an outgoing wave. The absorbed fraction of the incoming power is $1-|1-2a_n|^2=4(\operatorname{Re}a_n-|a_n|^2)$, and the scattered part is $4|a_n|^2$. Of the power removed from the wave, the fraction $|a_n|^2/\operatorname{Re}a_n$ is radiated.

## Excitation and radiation

Let $\theta$ be the angle between the molecule's radius and the propagation direction, with the polarization in their plane. The free radial field is $E_0\sin\theta\,e^{i\rho\cos\theta}$. Differentiating $e^{i\rho\cos\theta}=\sum_n i^n(2n+1)j_n(\rho)P_n(\cos\theta)$ with respect to $\theta$ and dividing by $-i\rho$ expands this field. The sphere replaces $j_n$ by $j_n-a_nh_n$; magnetic multipoles have no radial electric field. Thus

$$f(\theta)=\frac{E_r}{E_0}=-\sum_{n\ge1}i^{n+1}(2n+1)\sin\theta\,P_n'(\cos\theta)\,w_n,\qquad w_n=\frac{j_n(\rho)-a_nh_n(\rho)}{\rho},$$

and $K=|f(90^\circ)|^2$.

By reciprocity, the far field that the molecule sends in a given direction is proportional to the field along its dipole due to a plane wave from that direction. The free molecule has $f=\sin\theta$ up to a phase, and $\int_{-1}^1\sin^2\theta\,d(\cos\theta)=4/3$. Therefore $\Gamma_r=\tfrac34\int_{-1}^{1}|f|^2d(\cos\theta)$. Since the functions $\sin\theta\,P_n'$ are orthogonal with squared norm $2n(n+1)/(2n+1)$,

$$\Gamma_r=\frac32\sum_nF_n|w_n|^2,\qquad F_n=n(n+1)(2n+1).$$

If only $n=1$ is kept, both $K$ and $\Gamma_r$ equal $9|w_1|^2$. Near a small sphere this term dominates, so the two are close there.

## Absorption

The total rate follows from the scattered field acting back on the dipole $p$. First we need the dipole's own field for $r<r_0$. It is regular at the origin, so $rE_r$ contains $j_n(kr)$; exchanging source and observer by reciprocity shows that its dependence on $r_0$ is through $h_n(kr_0)/r_0$. Hence

$$E_r=p\sum_nD_n\frac{j_n(kr)h_n(kr_0)}{rr_0}P_n(\cos\theta).$$

By dimensions, $\varepsilon_0D_n$ is a number times $k$. The static limit fixes that number. The electrostatic dipole field is $\frac{p}{4\pi\varepsilon_0}\sum_n n(n+1)\frac{r^{n-1}}{r_0^{n+2}}P_n$, while at small argument $j_n(kr)h_n(kr_0)\to-\frac{i}{(2n+1)k}\frac{r^n}{r_0^{n+1}}$. So $D_n=ikF_n/(4\pi\varepsilon_0)$.

The sphere adds the same sum with $j_n(kr)$ replaced by $-a_nh_n(kr)$. At the dipole,

$$E_{\rm sc}=-\frac{ik^3p}{4\pi\varepsilon_0}\sum_nF_n\frac{a_nh_n^2(\rho)}{\rho^2}.$$

The extra power is $\tfrac12\omega\operatorname{Im}(p^*E_{\rm sc})$ and the free power is $\omega k^3|p|^2/(12\pi\varepsilon_0)$. Their ratio gives

$$\Gamma_r+\Gamma_a=1-\frac32\operatorname{Re}\sum_nF_n\frac{a_nh_n^2}{\rho^2}.$$

Now subtract $\Gamma_r$. Setting $a_n=0$ in $\Gamma_r$ shows that $1=\tfrac32\sum_nF_nj_n^2/\rho^2$. Per mode, the difference is therefore

$$j_n^2-\operatorname{Re}(a_nh_n^2)-|j_n-a_nh_n|^2=-\operatorname{Re}(a_nh_n^2)+2j_n\operatorname{Re}(a_nh_n)-|a_n|^2|h_n|^2.$$

Because $h_n+h_n^*=2j_n$, we have $h_n^2=2j_nh_n-|h_n|^2$. The terms in $j_n$ cancel, leaving

$$\Gamma_a=\frac32\sum_nF_n\left(\operatorname{Re}a_n-|a_n|^2\right)\left|\frac{h_n(\rho)}{\rho}\right|^2.$$

## The two limits

For $n$ large compared with $|\varepsilon|x^2$, small-argument forms apply: $\psi_n(z)\approx z^{n+1}/(2n+1)!!$ and $\xi_n(z)\approx-i(2n-1)!!\,z^{-n}$. Inserting them gives

$$a_n\approx-i\,\frac{(n+1)(\varepsilon-1)}{n\varepsilon+n+1}\,\frac{x^{2n+1}}{(2n+1)!!\,(2n-1)!!}.$$

When an incoming wave drives a mode, radiation involves $|a_n|^2\propto x^{4n+2}$, absorption $\operatorname{Re}a_n\propto x^{2n+1}$: high orders are dark. Close to the surface they dominate the molecule's loss to the metal. There, dropping $|a_n|^2$ and using $|h_n/\rho|^2\approx[(2n-1)!!]^2/\rho^{2n+4}$,

$$\Gamma_a\approx\frac{3}{2\rho^3}\sum_n(n+1)^2\left(\frac{a}{r_0}\right)^{2n+1}\operatorname{Im}\frac{n(\varepsilon-1)}{n\varepsilon+n+1}.$$

When $d\ll a$, the summand is largest near $n=a/d$, and orders up to a few times $a/d$ contribute. Then $(a/r_0)^{2n+1}\approx e^{-2nd/a}$, the last factor tends to $\operatorname{Im}[(\varepsilon-1)/(\varepsilon+1)]$, and $\sum_n n^2e^{-2nd/a}\approx\int_0^\infty n^2e^{-2nd/a}dn=a^3/(4d^3)$. With $\rho\approx ka$,

$$\Gamma_a\approx\frac{3}{8(kd)^3}\operatorname{Im}\frac{\varepsilon-1}{\varepsilon+1}.$$

In $K$ and $\Gamma_r$ the scattered terms contain $a_nh_n$ without the second large factor $h_n$. At contact $a_nh_n(x)$ scales as $x^{n+1}$ divided by $x\,(2n+1)!!$ up to bounded factors, so these sums converge. With $K$ and $\Gamma_r$ finite and nonzero, $S\approx K\Gamma_r/(q_0\Gamma_a)\propto d^3$ as $d\to0$.

Far away the scattered field vanishes, so $K\to1$, $q\to q_0$ and $S\to1$. A continuous $S$ that starts at 0, ends at 1 and exceeds 1 somewhere has its maximum at a finite distance. There

$$\frac{d\ln K}{dd}+\frac{d\ln q}{dd}=0:$$

the relative loss of excitation on moving outward balances the relative gain of yield.

## The number for an 80 nm sphere

Take $\lambda=650$ nm and $\varepsilon=-12+1.2i$, a rounded model value of the rough size known for gold in the red, not measured data. Then $x=0.3867$. The radiated fraction $|a_n|^2/\operatorname{Re}a_n$ is 0.64 for $n=1$, 0.016 for $n=2$ and $6.5\times10^{-5}$ for $n=3$.

For a molecule with $q_0=1$:

| $d$ (nm) | $K$ | $\Gamma_r$ | $\Gamma_a$ | $q$ | $S$ |
|---|---|---|---|---|---|
| 2 | 14.00 | 13.94 | 1033 | 0.013 | 0.19 |
| 5 | 10.56 | 10.51 | 69.2 | 0.132 | 1.39 |
| 13.63 | 5.61 | 5.57 | 3.96 | 0.584 | 3.28 |
| 30 | 2.74 | 2.70 | 0.41 | 0.868 | 2.38 |

The maximum is $S=3.28$ at $d=13.63$ nm. Its arithmetic is $q=5.567/(5.567+3.962)=0.5842$ and $S=5.607\times0.5842=3.28$. At this point $\ln K$ falls by 0.0605 per nm and $\ln q$ rises by 0.0605 per nm. At 5 nm the yield wins, with slopes $+0.429$ and $-0.088$ per nm; at 30 nm the excitation wins, with $+0.009$ and $-0.031$ per nm.

Excitation at contact is 17.3, about three times its value at the peak. For a very small sphere the $n=1$ term gives $K=|1+2(\varepsilon-1)/(\varepsilon+2)|^2=12.9$ at contact, so the finite size of this sphere matters.

The flat-surface formula gives $\Gamma_a=65.1$ at 5 nm, 6% below the full 69.2. Half of the absorption there is reached only when orders up to $n=10$ are included, and the dipole mode supplies 4%. Absorption was also tested at 10 nm by integrating the Ohmic loss over the sphere's volume, which agrees with the multipole sum, as the numerical output shows.

The causal role of the high orders can be tested by keeping only the $n=1$ absorption. The signal then rises from 4.7 at 13.6 nm to 8.3 at 5 nm and 11.8 at 1 nm, and on the range from 1 to 60 nm it is largest at the smallest distance. The dipole mode's own loss does not produce the peak; the higher multipoles do.

## A poor emitter, and the limits of the model

Internal loss moves the peak inward. Let $\Gamma=\Gamma_r+\Gamma_a$, which decreases with $d$ over the tabulated range. From $S\propto K\Gamma_r/(\Gamma+L)$,

$$\frac{d\ln S}{dd}=\frac{d\ln(K\Gamma_r)}{dd}+\frac{|d\Gamma/dd|}{\Gamma+L}.$$

The positive term shrinks as $L$ grows, so the slope is already negative at the former peak. For $q_0=0.1$, $L=9$, and the maximum is $S=19.8$ at $d=9.3$ nm. The yield there is 0.26, above its free value: faster radiation competes better with the molecule's internal loss, and this outweighs the added metal loss.

These distances belong to this radius, permittivity and orientation, and to a single wavelength for excitation and emission. Since the permittivity is a rounded value, the decimals in 13.63 nm describe the model's maximum, not the accuracy of a prediction for real gold. Near saturation, the signal no longer follows the excitation rate, and the product $Kq$ fails. A detector with a limited aperture also needs the angular pattern of emission. Close to the surface a local permittivity is not trustworthy, so the $d^3$ law describes the limit of the model rather than a molecule touching real gold. The model omits nonlocal surface losses, and how far they would shift the peaks is not computed here.

## Calculated quantities

```
sphere diameter: 80 nm
wavelength: 650 nm
model permittivity: -12.0 + 1.2 i
size parameter k a: 0.3867
Im[(eps-1)/(eps+1)]: 0.01960
K at contact, this sphere: 17.27
K at contact, electrostatic formula: 12.90
K at contact, 1 nm radius sphere: 12.91
rates in units of free radiative rate; yields for q0 = 1
d/nm     K   G_rad   G_abs      q      S  n=1 share  S(n=1 loss)
 1.00 15.512 15.448  8187.928  0.0019  0.029   0.0006   11.797
 2.00 13.998 13.940  1033.347  0.0133  0.186   0.0041   10.735
 5.00 10.557 10.508    69.178  0.1319  1.392   0.0413    8.298
10.00  7.110  7.069     9.475  0.4273  3.038   0.1664    5.814
13.63  5.607  5.567     3.962  0.5842  3.276   0.2689    4.706
20.00  4.000  3.960     1.338  0.7474  2.989   0.4274    3.495
30.00  2.738  2.698     0.410  0.8680  2.377   0.6034    2.508
60.00  1.568  1.530     0.046  0.9706  1.522   0.8345    1.529
peak for q0 = 1: d = 13.63 nm, S = 3.276
peak for q0 = 0.1: d = 9.28 nm, S = 19.805
q at the q0 = 0.1 peak: 0.2645
log slopes at 5.00 nm: K -0.0880, q +0.4290 per nm
log slopes at 13.63 nm: K -0.0605, q +0.0605 per nm
log slopes at 30.00 nm: K -0.0308, q +0.0090 per nm
radiated fraction of extinction, n = 1: 6.369e-01
radiated fraction of extinction, n = 2: 1.573e-02
radiated fraction of extinction, n = 3: 6.541e-05
multipole order reaching half the absorption at 5 nm: 10
absorption at 10 nm, multipole sum: 9.474983
absorption at 10 nm, volume integral: 9.474981
absorption at 10 nm, total minus radiated: 9.474983
radiation at 10 nm, multipole sum: 7.068698
radiation at 10 nm, plane-wave average: 7.068698
electrostatic / full absorption at 2 nm: 0.9963
flat-surface / full absorption at 0.5 nm: 0.9974
flat-surface absorption at 5 nm: 65.10
power of d in S between 0.25 and 0.5 nm: 2.920
S at 2000 nm: 1.00074
```
